**Streda slopes and Hall integers near one-third flux**

The program tests that a square lattice with φ = eBa²/h near 1/3 has Hall integers C = ∂n/∂φ = +1 in its lower gap and −1 in its upper gap. Here n is the number of electrons per cell at fixed chemical potential, a is the lattice period, and σ_xy = −C e²/h for electrons of charge −e. It asserts the characteristic polynomials at φ = 1/3 and 1/4, the band edges, and the level counts at neighbouring rational fluxes. A bound computed from the resolvent keeps the gap open for flux changes below 0.0063, and a scan of 30 fractions finds no level within 0.28 t of the lower-gap chemical potential. The central density of an open 31 × 31 lattice gives slopes of +1.000 and −1.000. Independent time evolution gives σ_xy = −0.995 and +0.995 e²/h, within the asserted tolerance of 0.005. For a 20 nm superlattice on a GaAs-like layer, the output gives a field of 3.446 T, a gap of 1.17 meV and slopes of ±2.42 × 10¹⁰ cm⁻²/T per spin. This gap belongs to the nearest-neighbour model; the continuum one-electron problem solved in the field has a lower gap of about 1.3 meV and an upper gap of about 0.9 meV, with the same level counts. The program also sizes neglected effects. Among them, the repulsion between point charges on neighbouring sites, 5.6 meV without a gate, exceeds the gap.

## Numerical check

```python
"""Hofstadter lattice near one-third flux quantum per cell.
Result under test: with the chemical potential fixed in a gap, the number n of
electrons per cell obeys dn/dphi = C, with C = +1 (lower gap), -1 (upper gap),
and the Hall conductance is sigma_xy = -C e^2/h for electrons of charge -e.
phi = e B a^2/h: flux per cell; a: lattice period; hopping amplitude is -t.
Model energies are in units of t, momenta in units of 1/a, time in hbar/t.
r2: second-neighbour hopping along the axes divided by t."""
import numpy as np
from math import gcd, sqrt, pi
from scipy import constants as sc
from scipy.special import expit

MU = -(1 + sqrt(3)) / 2          # middle of the lower gap at phi = 1/3


def hofstadter(p, q, kx, ky, r2=0.0):
    kx, ky = np.broadcast_arrays(np.atleast_1d(kx), np.atleast_1d(ky))
    m = np.arange(q)
    theta = ky[..., None] + 2 * pi * p / q * m
    h = np.zeros(kx.shape + (q, q), complex)
    h[..., m, m] = -2 * np.cos(theta) + 2 * r2 * np.cos(2 * theta)
    for step, amp in ((1, -1.0), (2, r2)):
        j = (m + step) % q
        h[..., m, j] += amp * np.exp(1j * step * kx)[..., None]
        h[..., j, m] += amp * np.exp(-1j * step * kx)[..., None]
    return h


def spectrum(p, q, nk=2, r2=0.0):
    k = 2 * pi / q * np.arange(nk) / nk
    kx, ky = np.meshgrid(k, k, indexing="ij")
    return np.linalg.eigvalsh(hofstadter(p, q, kx, ky, r2))


def states_below(levels, mu):
    count = (levels < mu).sum(axis=-1)
    assert count.min() == count.max(), "chemical potential is inside a band"
    return int(count.min())


# Characteristic polynomials at random momenta
rng = np.random.default_rng(4)
for kx, ky in rng.uniform(-pi, pi, (6, 2)):
    c3 = np.poly(hofstadter(1, 3, kx, ky)[0])
    c4 = np.poly(hofstadter(1, 4, kx, ky)[0])
    f3 = 2 * (np.cos(3 * kx) + np.cos(3 * ky))
    f4 = 2 * (np.cos(4 * kx) + np.cos(4 * ky))
    assert np.allclose(c3, [1, 0, -6, f3], atol=1e-10)
    assert np.allclose(c4, [1, 0, -8, 0, 4 - f4], atol=1e-10)

# Band edges found on a momentum mesh against the closed forms
bands = spectrum(1, 3, 24)
low, high = bands.min(axis=(0, 1)), bands.max(axis=(0, 1))
s3 = sqrt(3)
assert np.allclose(low, [-1 - s3, 1 - s3, 2], atol=1e-10)
assert np.allclose(high, [-2, s3 - 1, 1 + s3], atol=1e-10)
gap = low[1] - high[0]
quarter = spectrum(1, 4, 24)
q4_low = quarter[..., 0].max()
q4_high = quarter[..., 1].min()
assert abs(q4_low + sqrt(4 + 2 * sqrt(2))) < 1e-10
assert abs(q4_high + sqrt(4 - 2 * sqrt(2))) < 1e-10
print(f"bands at flux 1/3 (t): {low[0]:.4f} to {high[0]:.4f},")
print(f"  {low[1]:.4f} to {high[1]:.4f}, {low[2]:.4f} to {high[2]:.4f}")
print(f"each gap: {gap:.4f} t; lower-gap mu: {MU:.4f} t")
print(f"lowest gap at flux 1/4: {q4_low:.4f} to {q4_high:.4f} t")

# Sufficient flux window in which mu cannot meet the spectrum


def phase_error_constant(size):
    ky = 2 * pi * np.arange(size) / size
    h = hofstadter(size // 3, size, np.zeros(size), ky)
    green = np.linalg.inv(MU * np.eye(size) - h)[:, :, 0]
    green = np.fft.ifft(green, axis=0)
    d = np.minimum(np.arange(size), size - np.arange(size))
    return 2 * pi * np.sum(abs(green) * (d[:, None] + d[None, :]))


k_small, k_large = phase_error_constant(60), phase_error_constant(90)
assert abs(k_small / k_large - 1) < 0.01
window = 1 / k_large
print(f"K: {k_large:.2f} (size 60: {k_small:.2f})")
print(f"guaranteed flux window: +/- {window:.5f}")

# Counts at neighbouring fractions; the last pair lies inside the window
print("flux p/q: states below lower, upper gap; slopes")
for p, q in ((1, 4), (5, 16), (5, 14), (20, 61), (20, 59),
             (100, 301), (100, 299)):
    levels = spectrum(p, q)
    n_lo, n_up = states_below(levels, MU), states_below(levels, -MU)
    dphi = p / q - 1 / 3
    c_lo, c_up = (n_lo / q - 1 / 3) / dphi, (n_up / q - 2 / 3) / dphi
    assert abs(c_lo - 1) < 1e-8 and abs(c_up + 1) < 1e-8
    print(f"  {p}/{q}: {n_lo}, {n_up}; {c_lo:+.4f}, {c_up:+.4f}")
    if p == 100:
        assert abs(dphi) < window

# Gap continuity on a wider ladder of rational fluxes
nearest, scanned = np.inf, 0
for q in range(3, 31):
    for p in range(1, q):
        if gcd(p, q) == 1 and 1 / 4 <= p / q <= 5 / 14:
            levels = spectrum(p, q)
            nearest = min(nearest, abs(levels - MU).min())
            assert states_below(levels, MU) == p
            assert states_below(levels, -MU) == q - p
            scanned += 1
assert nearest > 0.1
print(f"scan 1/4 to 5/14: {scanned} fluxes, closest level {nearest:.4f} t")

# Local density at the centre of an open lattice, which allows any flux


def central_density(phi, size=31):
    h = np.zeros((size * size, size * size), complex)
    site = np.arange(size * size).reshape(size, size)
    h[site[1:], site[:-1]] = -1
    phase = np.exp(-2j * pi * phi * np.arange(size))[:, None]
    h[site[:, 1:], site[:, :-1]] = -phase
    h = h + h.conj().T
    energy, vector = np.linalg.eigh(h)
    weight = abs(vector[site[size // 2, size // 2]]) ** 2
    return np.array([weight[energy < MU].sum(), weight[energy < -MU].sum()])


step = 0.01
open_slopes = (central_density(1 / 3 + step)
               - central_density(1 / 3 - step)) / (2 * step)
assert np.allclose(open_slopes, [1, -1], atol=0.01)
print(f"open 31x31 slopes: {open_slopes[0]:+.5f}, {open_slopes[1]:+.5f}")

# Hall current from time evolution under a smooth weak force along y
k = 2 * pi / 3 * np.arange(12) / 12
kx, ky = [g.ravel() for g in np.meshgrid(k, k, indexing="ij")]
m = np.arange(3)
j = (m + 1) % 3
velocity = np.zeros((kx.size, 3, 3), complex)
velocity[:, m, j] = -1j * np.exp(1j * kx)[:, None]
velocity[:, j, m] = 1j * np.exp(-1j * kx)[:, None]
psi = np.linalg.eigh(hofstadter(1, 3, kx, ky))[1]
duration, steps, total_kick = 60.0, 500, 0.3
dt = duration / steps
moved = np.zeros(3)
for i in range(steps):
    u = (i + 0.5) / steps
    kick = total_kick * (u - np.sin(2 * pi * u) / (2 * pi))
    e, v = np.linalg.eigh(hofstadter(1, 3, kx, ky + kick))
    psi = v @ (np.exp(-1j * e * dt)[:, :, None]
               * (v.conj().transpose(0, 2, 1) @ psi))
    flow = (psi.conj() * (velocity @ psi)).sum(axis=1).real
    moved += flow.mean(axis=0) / 3 * dt
hall = 2 * pi * np.cumsum(moved)[:2] / total_kick
assert np.allclose(hall, [-1, 1], atol=0.005)
print(f"time-evolved sigma_xy (e^2/h): {hall[0]:+.5f}, {hall[1]:+.5f}")

# Example: square superlattice on a GaAs-like electron layer
period_nm, potential_mev, mass, g_factor, eps = 20.0, 70.0, 0.067, 0.44, 12.9
a = period_nm * 1e-9
mev = 1e-3 * sc.e


def miniband(cutoff):
    kk = 2 * pi * np.arange(32) / 32
    g = 2 * pi * np.arange(-cutoff, cutoff + 1)
    unit = sc.hbar**2 / (2 * mass * sc.m_e * a**2) / mev
    off = -potential_mev / 4 * (np.eye(g.size, k=1) + np.eye(g.size, k=-1))
    # reduce momenta to the first zone before truncating the plane waves
    kz = (kk + pi) % (2 * pi) - pi
    e = np.array([np.linalg.eigvalsh(np.diag(unit * (x + g)**2) + off)[:2]
                  for x in kz])
    hop = -np.mean(e[:, 0] * np.cos(kk))
    second = np.mean(e[:, 0] * np.cos(2 * kk))
    separation = e[:, 0].min() + e[:, 1].min() - 2 * e[:, 0].max()
    return hop, second, separation


t_mev, second_mev, next_band = miniband(10)
t_shift = t_mev - miniband(5)[0]
assert abs(t_shift) < 1e-4 * t_mev
r2 = second_mev / t_mev
field = sc.h / (3 * sc.e * a**2)
half_gap = gap * t_mev / 2
print(f"period {period_nm:.0f} nm, potential {potential_mev:.0f} meV")
print(f"mass {mass} m_e, |g| {g_factor}, permittivity {eps}")
print(f"t: {t_mev:.4f} meV; cutoff 5 to 10 shift {t_shift:.1e} meV")
print(f"field at flux 1/3: {field:.3f} T; gap {2*half_gap:.3f} meV")
cell_cm2 = (a * 100) ** 2
print(f"density per spin: lower {1/3/cell_cm2:.3e} cm^-2")
print(f"  upper {2/3/cell_cm2:.3e} cm^-2")
b_minus, b_plus = 3 * field * 10 / 31, 3 * field * 10 / 29
lev_minus, lev_plus = spectrum(10, 31, 4), spectrum(10, 29, 4)
print(f"fields at flux 10/31, 10/29: {b_minus:.3f}, {b_plus:.3f} T")
for name, mu, sign in (("lower", MU, 1), ("upper", -MU, -1)):
    n_minus = states_below(lev_minus, mu) / 31 / cell_cm2
    n_plus = states_below(lev_plus, mu) / 29 / cell_cm2
    slope = (n_plus - n_minus) / (b_plus - b_minus)
    sigma = -sc.e * slope * 1e4
    assert abs(sigma / (sc.e**2 / sc.h) + sign) < 1e-8
    print(f"{name} densities: {n_minus:.4e}, {n_plus:.4e} cm^-2")
    print(f"  slope {slope:+.4e} cm^-2/T; sigma_xy {sigma*1e6:+.3f} uS")

# Effects left out of the nearest-neighbour, one-electron model
for p, q in ((1, 3), (10, 31), (10, 29)):
    levels = spectrum(p, q, 6, r2)
    expected = (1, 2) if q == 3 else (p, q - p)
    assert (states_below(levels, MU), states_below(levels, -MU)) == expected
changed = spectrum(1, 3, 24, r2)
gap_lo = (changed[..., 1].min() - changed[..., 0].max()) * t_mev
gap_up = (changed[..., 2].min() - changed[..., 1].max()) * t_mev
print(f"second hop/t: {r2:+.4f}; gaps {gap_lo:.3f}, {gap_up:.3f} meV")
cyclotron = sc.hbar * sc.e * field / (mass * sc.m_e) / mev
print(f"next miniband: {next_band:.2f} meV above the lowest")
print(f"cyclotron energy: {cyclotron:.2f} meV")
bohr_magneton = sc.physical_constants["Bohr magneton"][0]
zeeman = g_factor * bohr_magneton * field / mev
assert zeeman / 2 < half_gap
print(f"Zeeman splitting: {zeeman:.3f} meV; half gap {half_gap:.3f} meV")
for temperature in (0.3, 4.2):
    kt = sc.k * temperature / mev / t_mev
    n1 = expit((MU - lev_minus) / kt).mean()
    n2 = expit((MU - lev_plus) / kt).mean()
    thermal = (n2 - n1) / (10 / 29 - 10 / 31)
    if temperature == 0.3:
        assert abs(thermal - 1) < 1e-3
    print(f"{temperature} K: kT {kt*t_mev:.4f} meV, lower slope {thermal:+.5f}")
mobility = sc.e * sc.hbar / (half_gap * mev) / (mass * sc.m_e) * 1e4
print(f"unpatterned-layer mobility at hbar/tau = half gap: {mobility:.2e} cm2/Vs")
gate_nm = 5.0
coulomb = sc.e**2 / (4 * pi * sc.epsilon_0 * eps * a) / mev
gated = coulomb * (1 - 1 / sqrt(1 + (2 * gate_nm / period_nm)**2))
print(f"point-charge neighbour repulsion: {coulomb:.2f} meV without a gate")
print(f"  {gated:.2f} meV with a metal gate {gate_nm:.0f} nm away")
print("PASS")
```

Printed output:

```
bands at flux 1/3 (t): -2.7321 to -2.0000,
  -0.7321 to 0.7321, 2.0000 to 2.7321
each gap: 1.2679 t; lower-gap mu: -1.3660 t
lowest gap at flux 1/4: -2.6131 to -1.0824 t
K: 157.83 (size 60: 157.82)
guaranteed flux window: +/- 0.00634
flux p/q: states below lower, upper gap; slopes
  1/4: 1, 3; +1.0000, -1.0000
  5/16: 5, 11; +1.0000, -1.0000
  5/14: 5, 9; +1.0000, -1.0000
  20/61: 20, 41; +1.0000, -1.0000
  20/59: 20, 39; +1.0000, -1.0000
  100/301: 100, 201; +1.0000, -1.0000
  100/299: 100, 199; +1.0000, -1.0000
scan 1/4 to 5/14: 30 fluxes, closest level 0.2836 t
open 31x31 slopes: +1.00000, -1.00000
time-evolved sigma_xy (e^2/h): -0.99533, +0.99533
period 20 nm, potential 70 meV
mass 0.067 m_e, |g| 0.44, permittivity 12.9
t: 0.9254 meV; cutoff 5 to 10 shift 1.7e-13 meV
field at flux 1/3: 3.446 T; gap 1.173 meV
density per spin: lower 8.333e+10 cm^-2
  upper 1.667e+11 cm^-2
fields at flux 10/31, 10/29: 3.335, 3.565 T
lower densities: 8.0645e+10, 8.6207e+10 cm^-2
  slope +2.4180e+10 cm^-2/T; sigma_xy -38.740 uS
upper densities: 1.6935e+11, 1.6379e+11 cm^-2
  slope -2.4180e+10 cm^-2/T; sigma_xy +38.740 uS
second hop/t: +0.0518; gaps 1.234, 1.113 meV
next miniband: 30.46 meV above the lowest
cyclotron energy: 5.95 meV
Zeeman splitting: 0.088 meV; half gap 0.587 meV
0.3 K: kT 0.0259 meV, lower slope +1.00000
4.2 K: kT 0.3619 meV, lower slope +0.50153
unpatterned-layer mobility at hbar/tau = half gap: 2.95e+04 cm2/Vs
point-charge neighbour repulsion: 5.58 meV without a gate
  0.59 meV with a metal gate 5 nm away
PASS
```
